Reading a solute's size and strength from occupation counts

The solvent is a uniform fluid of hard spheres of diameter d and number density ρ. A point solute lowers the energy by ε for each solvent centre within a distance λ of it, and does not act on centres farther away. With β = 1/(k_B T), the unknowns are λ, d and βε. The data are counts of how many solvent centres lie within λ.

Step 1. Split the chemical potential

Let μₑₓ be the solute's excess chemical potential over an ideal gas at the same temperature and solute density. Let ΔU be the solute–solvent energy and ⟨…⟩₀ the average over solvent configurations without the solute. The potential distribution theorem for a classical fluid reads

exp(−βμₑₓ) = ⟨exp(−βΔU)⟩₀.

Choose an inner shell, here a ball around the solute, and let χ = 1 if it holds no solvent centre and χ = 0 otherwise. The shell is empty with probability p₀ = ⟨χ⟩₀ without the solute, and with the solute with probability

x₀ = ⟨χ exp(−βΔU)⟩₀ / ⟨exp(−βΔU)⟩₀.

Pause: which third quantity connects x₀ to p₀?

It is the average over empty-shell configurations, exp(−βμₒᵤₜ) = ⟨χ exp(−βΔU)⟩₀ / p₀. Eliminating the numerator and taking logarithms gives

βμₑₓ = ln x₀ − ln p₀ + βμₒᵤₜ.

The left side contains no shell radius, so the sum on the right does not depend on it, although each term may.

A solvent without mutual interactions shows the cancellation. Let v = 4πλ³/3, b = exp(βε), and let the shell have volume V ≥ v. Then ln x₀ = −ρ[V + (b − 1)v] and ln p₀ = −ρV, while μₒᵤₜ = 0. The sum is −ρ(b − 1)v, and V has dropped out.

From here on the shell is the ball of radius λ. An empty shell then means ΔU = 0, so μₒᵤₜ = 0 for the hard spheres too.

Step 2. Build the occupation law

Let xₙ be the probability of n centres in the shell with the solute present. Define Kₙ by xₙ/x₀ = Kₙρⁿ. Since the probabilities add up to 1,

x₀ = 1/(1 + Σ Kₙρⁿ), n ≥ 1.

The primitive approximation computes Kₙ from n solvent spheres in the shell alone, leaving out the surrounding fluid. Without the solute this gives

k₁ = v, k₂ = v²f/2,

where f is the fraction of point pairs, placed uniformly in the ball, that are farther apart than d.

Pause: what does the solute do to k₁ and k₂?

Each centre brings a factor b, so K₁ = bv and K₂ = b²v²f/2.

To find f, note that two balls of radius λ with centres r apart (r ≤ 2λ) overlap in the volume v[1 − 3r/(4λ) + r³/(16λ³)]. Weighting this by 4πr², integrating from d to 2λ and dividing by v² gives, with s = d/λ ≤ 2,

f(s) = 1 − s³ + 9s⁴/16 − s⁶/32.

Its slope is f′(s) = −3s²(1 − 3s/4 + s³/16), which is negative for 0 < s < 2. Each f between 0 and 1 therefore belongs to one s.

Step 3. Look at the data

The counts below were made for this exercise to follow the primitive law with counting scatter, and are whole numbers of configurations. The density is ρ = 1.0 nm⁻³, taken as free of error.

Centres in shell: 0 | 1 | 2
With solute: n₀ = 35062 | n₁ = 63820 | n₂ = 1118
Without solute: m₀ = 967431 | m₁ = 32561 | m₂ = 8

Pause: which ratio gives f without knowledge of b, v or ρ?

Write z = ρv. The law gives x₁/x₀ = bz and x₂/x₀ = (bz)²f/2, so bz cancels from x₀x₂/x₁². The estimates are

z = m₁/m₀ = 0.03366
bz = n₁/n₀ = 1.820
f = 2n₀n₂/n₁² = 0.0192

Step 4. Infer the parameters

From v = z/ρ and λ = (3v/4π)^(1/3), λ = 0.2003 nm.
Solving f(s) = 0.0192 numerically gives s = 1.7472, hence d = sλ = 0.3500 nm.
From βε = ln(bz/z), βε = 3.990.

Could three centres fit in the shell? For positions r₁, r₂, r₃ measured from the solute, the three squared distances sum to 3(r₁² + r₂² + r₃²) − |r₁ + r₂ + r₃|², which is at most 9λ². If each distance is at least d, then 3d² ≤ 9λ², or s ≤ √3. The inferred s lies above √3, so a table that stops at two is consistent.

The count m₂ was not used. The model predicts m₀z²f/2 = 10.5 for it, and the difference from the listed 8 is smaller than the square root of the prediction.

Step 5. Carry the errors through

Take the configurations as independent, so that each row is multinomial, and the two rows as independent of each other. For a row with N configurations and probabilities xᵢ, the covariance of nᵢ and nⱼ is N(xᵢδᵢⱼ − xᵢxⱼ), where δᵢⱼ is 1 for i = j and 0 otherwise. To first order, a quantity L = Σ cᵢ ln nᵢ changes by Σ cᵢ δnᵢ/nᵢ. With the expected counts Nxᵢ replaced by the observed nᵢ, its variance is

var L = Σ cᵢ²/nᵢ − (Σ cᵢ)²/N.

Pause: when does the last term vanish?

It vanishes when the coefficients sum to zero, as they do for the logarithms of z, bz and f:

var ln z = 1/m₀ + 1/m₁
var ln(bz) = 1/n₀ + 1/n₁
var ln f = 1/n₀ + 4/n₁ + 1/n₂

The standard error of f is thus 3.1 percent. Predict: is that also the relative error of s?

Linearising f(s) gives δs = δf/f′(s), so the relative error of s is that of f times f/(s|f′|) = 0.052. The standard error of s is only 0.16 percent. The cube root divides the relative error of z by 3 on the way to λ. Since λ and s come from different rows, their relative variances add in d = sλ. The variances of ln(bz) and ln z add in βε. With standard errors after the ± sign:

λ = 0.2003 ± 0.0004 nm
d = 0.3500 ± 0.0009 nm
βε = 3.990 ± 0.009

If ρ were too high by a small fraction δ, then λ and d would come out too low by the fraction δ/3, while s and βε would not change.

Step 6. Return to the chemical potential

Pause: does μₑₓ need the fitted parameters?

No. With N and M the totals of the two rows, and μₒᵤₜ = 0,

βμₑₓ = ln(n₀/N) − ln(m₀/M) = -1.015.

Here each row has a single coefficient, +1 or −1, so the last term of the variance formula stays:

var(βμₑₓ) = 1/n₀ − 1/N + 1/m₀ − 1/M,

which gives a standard error of 0.004.

The estimates of λ and d, in contrast, depend on the primitive approximation. In a uniform fluid the mean number of centres in the ball without the solute equals ρv. The primitive law gives z(1 + zf)/(1 + z + z²f/2), which is smaller than z because f < 1. Setting the observed mean (m₁ + 2m₂)/M equal to ρv would give λ = 0.1981 nm. This shift exceeds four times the standard error of λ, so the error quoted for λ covers counting scatter under the primitive law and not the error of that law.